# Why uniform interface dipoles shift threshold but only uneven ones scatter

**Q:** I put a dipole layer between the SiO2 and the HfO2 of an n-channel silicon transistor. The threshold moves by tenths of a volt. Why don't the channel electrons scatter from something that strong?

**A:** Scattering needs a force along the channel, so what matters is how the potential varies sideways. Let \(z\) point from silicon to gate, with the silicon surface at \(z=0\), SiO2 of thickness \(t\), then high-k oxide of thickness \(h\), then an ideal metal gate. I use atomic units in the algebra (\(\hbar=e=m_e=1\)), so an electron in potential \(\phi\) has energy \(U=-\phi\), and Poisson's equation is \(\nabla\cdot(\varepsilon\nabla\phi)=-4\pi\rho\).

Model the dipole as a sheet \(-\sigma\) on the SiO2 side and a sheet \(+\sigma\) a distance \(d\) nearer the gate. Crossing the first sheet raises \(\varepsilon\,\partial_z\phi\) by \(4\pi\sigma\); crossing the second lowers it by the same amount. Between them the extra slope is \(4\pi\sigma/\varepsilon_d\), where \(\varepsilon_d\) is the permittivity there, so the potential rises by

\[
\Delta=\phi(t^+)-\phi(t^-)=\frac{4\pi\sigma d}{\varepsilon_d}.
\]

Outside the pair the slope is unchanged. A thin uniform dipole layer is a step in potential with no field of its own outside.

**Q:** Then how does it move the threshold?

**A:** Add the potential drops from the silicon bulk to the gate. Call the surface potential \(\phi_s\) and the displacement directed from gate to silicon \(D\). With no other charge in the oxides, \(D\) is the same in both, and the potential rises by \(Dt/\varepsilon_{ox}\) and \(Dh/\varepsilon_h\). Measuring gate voltage from flat band without the dipole,

\[
V_G=\phi_s+D\left(\frac{t}{\varepsilon_{ox}}+\frac{h}{\varepsilon_h}\right)+\Delta_0 ,
\]

where \(\Delta_0\) is the uniform jump. The silicon knows the gate only through \(\phi_s\) and \(D\), which its own charge relates to each other. Hence

\[
n(V_G,\Delta_0)=n(V_G-\Delta_0,0).
\]

To restore a given channel density \(n\), the gate must move by \(+\Delta_0\), and the potential throughout the silicon is then what it was before. This holds for any description of the channel, given linear oxides, a uniform layer and channel electrons that do not reach into that layer.

As an example take rough values for a SiO2/HfO2 stack with a lanthanum-type dipole: \(t=0.8\) nm, \(h=2\) nm, \(\Delta_0=-0.3\) V, \(n=5\times10^{12}\) cm\(^{-2}\). With acceptor doping \(10^{17}\) cm\(^{-3}\), a classical nonlinear Poisson solution (Boltzmann statistics, no quantization) with two explicit charge sheets gives \(V_G=1.3502\) V without the dipole and \(1.0502\) V with it. The difference is \(-0.3000\) V, and the two silicon potentials agree within \(10^{-11}\) V. Only the difference is model-independent. The classical surface density here, about \(10^{20}\) cm\(^{-3}\), is already degenerate, and a self-consistent quantized channel needs about 1.47 V rather than 1.35 V for the same density.

**Q:** But my mobility does change when I compare wafers at the same gate voltage.

**A:** A uniform dipole allows that. If the gate stays at 1.3502 V, the dipole raises the density in this classical example from \(5.0\times10^{12}\) to \(9.9\times10^{12}\) cm\(^{-2}\); for a quantized channel the same 0.3 V raises it to about \(8.9\times10^{12}\) cm\(^{-2}\). The vertical field and the screening change too, so the other scattering processes change. The comparison that isolates scattering by the dipole is made at equal density.

At equal density the silicon potential is unchanged, so a uniform dipole leaves nothing there to scatter from. Even a uniform energy shift \(U\) that the gate has not compensated has, for plane waves on area \(A\), only the matrix element

\[
\langle\mathbf k'|U|\mathbf k\rangle=\frac{U}{A}\int e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf r}\,d^2r=U\,\delta_{\mathbf k'\mathbf k}.
\]

It gives every state the same phase and changes no momentum.

**Q:** And if the dipole is uneven?

**A:** Split \(\Delta(\mathbf r)\) into its mean and its waves \(\Delta_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}\). For each wave, in a region without charge, \(\phi''=q^2\phi\). The jump condition survives: across the thin layer \(\varepsilon\phi'\) changes by an amount of order \(\varepsilon q^2\Delta d\), which vanishes as \(d\to0\) at fixed \(\Delta\).

First leave out the response of the channel electrons. The solution that decays into silicon is \(\phi=Ae^{qz}\). Continuity of \(\phi\) and \(\varepsilon\phi'\) at \(z=0\) gives, in SiO2,

\[
\phi=A\left[\cosh qz+\frac{\varepsilon_s}{\varepsilon_{ox}}\sinh qz\right].
\]

In the high-k layer the wave must vanish at the gate, so \(\phi=C\sinh q(t+h-z)\). Just above the dipole, \(\phi(t^+)=C\sinh qh\) and \(\varepsilon_h\phi'/q=-\varepsilon_hC\cosh qh\). Equating the latter to \(\varepsilon_{ox}\phi'/q\) just below, and writing \(T=\tanh qh\), gives

\[
\phi(t^+)=-\frac{T}{\varepsilon_h}A\left[\varepsilon_{ox}\sinh qt+\varepsilon_s\cosh qt\right].
\]

Subtracting \(\phi(t^-)\) must give \(\Delta_q\):

\[
\Delta_q=-A\left\{\cosh qt\left[1+\frac{\varepsilon_sT}{\varepsilon_h}\right]+\sinh qt\left[\frac{\varepsilon_s}{\varepsilon_{ox}}+\frac{\varepsilon_{ox}T}{\varepsilon_h}\right]\right\}.
\]

Place the channel as a thin sheet at depth \(z_0\) in silicon. There \(\phi=Ae^{-qz_0}\), and since \(U=-\phi\) the two minus signs cancel: \(U_q=H_0\Delta_q\), with

\[
H_0=\frac{e^{-qz_0}}{\cosh qt\left[1+\varepsilon_sT/\varepsilon_h\right]+\sinh qt\left[\varepsilon_s/\varepsilon_{ox}+\varepsilon_{ox}T/\varepsilon_h\right]}.
\]

**Q:** Can I see both effects in that one formula?

**A:** Yes. As \(q\to0\), \(H_0\to1\): the whole jump appears as channel energy when the channel is nearly empty and depletion charge does not respond. Moving the gate by the same jump cancels it, and that is the threshold shift. For \(q>0\) the potential varies along the channel and can scatter. If all permittivities are equal and the gate is far away, \(T=1\) and

\[
H_0=\frac{e^{-qz_0}}{2(\cosh qt+\sinh qt)}=\tfrac12e^{-q(t+z_0)}.
\]

Fine ripples die out with distance because their positive and negative parts cancel.

**Q:** The channel is full of electrons. Don't they screen it?

**A:** They do. Suppose a unit-amplitude wave of charge on the channel sheet produces potential \(G\) there. In bulk silicon the slope on the two sides is \(\mp qB\), so \(2\varepsilon_sqB=4\pi\) and \(B=2\pi/(\varepsilon_sq)\). The oxides and gate reflect a fraction \(R\) at the surface, and the reflected wave travels \(z_0\) up and \(z_0\) back:

\[
G=\frac{2\pi}{\varepsilon_sq}\left(1+Re^{-2qz_0}\right).
\]

To find \(R\), define \(Z=-\varepsilon\phi'/(q\phi)\) at the surface. On the silicon side the incident and reflected waves give \(Z=\varepsilon_s(1-R)/(1+R)\), so \(R=(\varepsilon_s-Z)/(\varepsilon_s+Z)\). At the bottom of the high-k layer the same ratio is \(Z_h=\varepsilon_h\coth qh\). In SiO2, therefore, \(\phi\propto\cosh q(t-z)+(Z_h/\varepsilon_{ox})\sinh q(t-z)\), and taking the ratio at \(z=0\) gives

\[
Z=\varepsilon_{ox}\frac{Z_h+\varepsilon_{ox}\tanh qt}{\varepsilon_{ox}+Z_h\tanh qt}.
\]

Where \(\phi\) is positive, electrons gather. For slow variations their density rises by \(\Pi\phi\), with \(\Pi=\partial n/\partial\mu\), and their charge is \(-\Pi\phi\). The total potential obeys \(\phi=\phi_0-\Pi G\phi\), so

\[
H=\frac{H_0}{1+\Pi G}.
\]

For one subband with \(g_v\) valleys and in-plane mass \(m\), the density of states is \(g=g_vm/\pi\), spin included. Integrating the Fermi function gives \(n=g\,k_BT_e\ln(1+e^{\mu/k_BT_e})\), with \(T_e\) the temperature. Differentiating and eliminating \(\mu\),

\[
\Pi=\frac{g}{1+e^{-\mu/k_BT_e}}=g\left(1-e^{-n/(gk_BT_e)}\right).
\]

**Q:** How much gets through in the example?

**A:** I use 300 K, \(z_0=1.5\) nm, \(m=0.19\), \(g_v=2\) (the lowest valleys of a (100) surface; other orientations differ), and permittivities 11.7, 3.9 and 20. As \(q\to0\), \(Z\to1/[q(t/\varepsilon_{ox}+h/\varepsilon_h)]\) and \(R\to-1+2\varepsilon_s/Z\). The leading terms in \(G\) cancel, leaving a series capacitor:

\[
G\to4\pi\left(\frac{z_0}{\varepsilon_s}+\frac{t}{\varepsilon_{ox}}+\frac{h}{\varepsilon_h}\right).
\]

Here \(H\to0.102\), so \(\Pi G=1/0.102-1\approx8.8\). At \(q=0.5\) nm\(^{-1}\), \(H_0=0.165\) and \(H=0.059\); at 2 nm\(^{-1}\), \(H=0.003\). Against a finite-difference solution at four wavevectors from 0.2 to 1.5 nm\(^{-1}\), with and without screening, the largest relative error of the formulas was \(3\times10^{-4}\).

**Q:** How do I turn an uneven layer into a scattering rate?

**A:** Describe the unevenness by \(S(q)=\langle|\Delta_{\mathbf q}|^2\rangle/A\), where \(\Delta_{\mathbf q}\) now stands for \(\int\Delta e^{-i\mathbf q\cdot\mathbf r}d^2r\), which is the area \(A\) times the wave amplitude used above. The ratio \(H\) is the same for both. Patches with rms jump \(\delta\) and correlation \(\delta^2e^{-r^2/\Lambda^2}\) have the transform

\[
S(q)=\pi\delta^2\Lambda^2e^{-q^2\Lambda^2/4}.
\]

The averaged squared matrix element is \(SH^2/A\). For weak static disorder, Fermi's golden rule, weighted by the loss of forward momentum, reads

\[
\frac1\tau=2\pi\sum_{\mathbf k'}\frac{SH^2}{A}(1-\cos\theta)\,\delta(E'-E).
\]

Replace the sum by \(A\int k'dk'd\theta/(2\pi)^2\), and use \(k'dk'=m\,dE'\). The delta function removes the energy integral, and the two half-circles of angle contribute equally:

\[
\frac1\tau=\frac m\pi\int_0^\pi S(q)H^2(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2 .
\]

The last relation follows from \(k'=k\). At fixed channel density and fixed \(S\), the mean jump does not enter.

I tested the rate by propagating waves through 24 random potentials, with \(\hbar=m=k=\Lambda=1\) and rms energy 0.06 against kinetic energy 0.5. The measured momentum decay was 0.989 times the golden-rule rate.

**Q:** Real dipoles are atoms. Even a perfect layer is lumpy. Why doesn't that scatter?

**A:** Lumps in a regular array contain waves only at reciprocal-lattice vectors. An elastic collision within one valley can change the wavevector by at most \(2k\), so if the shortest vector \(G_1\) exceeds \(2k\), single scattering is forbidden. For a square array at 1 nm spacing, \(G_1=6.28\) nm\(^{-1}\), while an electron with ten thermal energies has \(2k=2.27\) nm\(^{-1}\). In the wave calculation, an ordered potential with \(G_1=3k\) and the same rms had taken 0.5% of the momentum by the time the random potentials had taken 19%. Even that 0.5% is not a steady loss: the wave exchanges a little momentum with the ordered potential back and forth, and the amount does not build up.

Random positions are different. If \(N\) dipoles per area give the mean jump, each contributes \(\Delta_0/N\) to the area integral of the jump. For independent positions the cross terms average to zero at \(q\neq0\), leaving \(NA\) equal terms:

\[
S=\frac1A\,NA\left(\frac{\Delta_0}{N}\right)^2=\frac{\Delta_0^2}{N}.
\]

With \(N=10^{14}\) cm\(^{-2}\), or 1 nm\(^{-2}\), \(S=0.3^2/1=0.09\) V\(^2\) nm\(^2\). A disordered layer therefore scatters even when its average density is the same everywhere.

**Q:** What mobility does a patchy layer allow?

**A:** Take \(\delta=0.2\) V and \(\Lambda=3\) nm. For scale, a layer covering a fraction \(c\) with jump \(v\) has mean \(cv\) and rms \(|v|\sqrt{c(1-c)}\); a ratio of 0.2 to 0.3 means \(c\approx0.69\). Sharp-edged patches would have a correlation with a cusp at the origin rather than a Gaussian; an exponential correlation with the same \(\delta\) and \(\Lambda\) changes the mobility found below from about 9300 to about 12,000 cm\(^2\)/Vs. At \(q=0.5\) nm\(^{-1}\),

\[
S=\pi(0.2)^2(3)^2e^{-0.5625}\approx0.64\ \mathrm{V^2\,nm^2},
\]

and \(SH^2\approx0.64\times0.059^2\approx2.2\times10^{-3}\) eV\(^2\) nm\(^2\).

For the mobility, a weak force \(F\) shifts the occupation by \(\tau Fv_x(-\partial f/\partial E)\). The angular average of \(v_x^2\) is \(E/m\), and integration by parts gives \(n=g\int f\,dE=g\int E(-\partial f/\partial E)dE\). The drift velocity per unit force is

\[
\mu_d=\frac1m\frac{\int\tau E(-\partial f/\partial E)\,dE}{\int E(-\partial f/\partial E)\,dE}.
\]

This gives about 9300 cm\(^2\)/Vs. Without channel screening it would be about 890. Randomly placed single dipoles at the density above give about 38,000.

The average hides a wide spread. At the mean kinetic energy, 0.035 eV, the relaxation rate is \(3.7\times10^{12}\) s\(^{-1}\) and the mean free path 69 nm. With \(k=0.833/2\) nm\(^{-1}\), \(e\ell/(\hbar k)\) is only about 2500 cm\(^2\)/Vs. Faster electrons exchange larger \(q\) at each angle, where \(S\) and \(H\) are smaller, so they live longer and raise the average.

**Q:** My devices have a mobility of a few hundred. Would I notice?

**A:** Suppose everything else gives 250 cm\(^2\)/Vs. Adding inverse mobilities gives \(1/(1/250+1/9300)\approx243\). This is optimistic: rates add at each energy before the average is taken. If the other rate does not depend on energy, electrons at the mean energy have \(1/(1/250+1/2500)\approx227\). Adding the rates at each energy and then averaging gives about 235, a loss of 6%; with the smooth channel and wavevector-dependent screening discussed below it is about 222, a loss of 11%. That is noticeable, but not a collapse.

**Q:** Which patches do most harm?

**A:** At fixed \(\delta\) and \(q\), \(S\) varies as \(\Lambda^2e^{-q^2\Lambda^2/4}\). Setting the derivative of its logarithm to zero, \(2/\Lambda-q^2\Lambda/2=0\), gives \(\Lambda=2/q\). Smaller patches average out; larger ones mostly deflect electrons by small angles. With everything else fixed, mobility is about 33,000 cm\(^2\)/Vs at 1 nm, 8500 at 4 nm and 9500 at 8 nm. Of the lengths computed, 4 nm is worst.

There is an upper limit to this picture. Once patches are longer than the mean free path, an electron responds to a local threshold voltage, and current flows unevenly through regions of different density. With other scattering at 250 cm\(^2\)/Vs, the path at the mean energy is about \(69\times250/2500\approx7\) nm, so the 8 nm result is already at the edge.

**Q:** Does a thicker SiO2 layer help?

**A:** In this model, yes. At fixed density, patch statistics, channel depth and HfO2 thickness, the limit rises from 5600 cm\(^2\)/Vs at 0.5 nm SiO2 to 24,000 at 1.5 nm. The uniform threshold shift stays \(\Delta_0\). The price is a smaller gate capacitance, so more gate voltage is needed for the same density.

**Q:** How far should I trust these numbers for a real transistor?

**A:** A jump of a few tenths of a volt, a SiO2 layer near 1 nm and a total mobility of a few hundred cm\(^2\)/Vs are roughly typical. The patch size and rms are assumptions; for other rms values at fixed \(\Lambda\), the limit scales as \(1/\delta^2\). The patch size alone can change the result severalfold, as the values above show. Among the approximations of the method that I sized, the thin channel moves the result most. A smooth density with the same mean depth lowers 9300 to 4800 cm\(^2\)/Vs. Part of the reason is that spread-out charge interacts less strongly with itself and screens less. Allowing screening to weaken at large \(q\) gives 7800 instead, with the thin channel kept. Both changes together give about 4100, and they lower the random-site value from 38,000 to about 12,000.

Other simplifications also matter. A triangular-well estimate puts about 74% of the electrons in the lowest subband. The real well flattens away from the surface, which brings the upper subbands closer and lowers that share. A self-consistent well gives about 63%, with a mean depth of about 2 nm for all electrons together, so more than a third of the electrons do not follow the single-subband model. The rms screened energy, 12 meV, is a third of the mean kinetic energy, so the golden rule is usable but not precise. Giving the dipole a thickness of 0.3 nm, all of it within the SiO2, changes \(H^2\) by 3% at 0.5 nm\(^{-1}\); the change depends on which oxide holds the dipole. The SiO2 field, 2.8 MV/cm, is below a rough breakdown scale of 10 MV/cm, and estimated gate tunnelling, near \(10^5\) s\(^{-1}\), is negligible beside the scattering rate.

A real stack can also hold net charges, and its oxide phonons scatter electrons too. Neither is included, so a measured mobility loss after adding a dipole layer does not by itself prove that dipole fluctuations caused it. The numerical output lists the remaining values.

## Computed values

```
SiO2, HfO2 thickness; channel depth: 0.8, 2.0, 1.5 nm
permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
temperature 300 K; thermal energy 0.02585 eV
in-plane mass 0.19 m_e; valleys 2; density 5.0e+12 cm^-2
doping 1.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
dipole mean -0.3 V; rms 0.2 V; patch length 3.0 nm
gate voltage from flat band, no dipole: 1.3502 V
gate voltage at same density, dipole: 1.0502 V
gate-voltage shift: -0.300000 V
largest silicon potential difference: 9.3e-12 V
density with dipole at old gate voltage: 9.870e+12 cm^-2
depletion charge density: 1.094e+12 cm^-2
compressibility: 1.118e+14 cm^-2 eV^-1
screened transfer at q -> 0: 0.1024
q=0.2 nm^-1: bare H=0.42775, screened H=0.08751
q=0.5 nm^-1: bare H=0.16540, screened H=0.05894
q=1.0 nm^-1: bare H=0.04532, screened H=0.02409
q=2.0 nm^-1: bare H=0.00426, screened H=0.00298
largest relative error of H against grid: 3.2e-04
wave test: measured/golden-rule rate = 0.989
wave test momentum loss, random: 19.28 %
wave test momentum loss, ordered: 0.49 %
random-site spectrum/formula: 1.024 1.002 0.976
mean kinetic energy 0.0348 eV; its 2k 0.833 nm^-1
relaxation rate at mean energy: 3.666e+12 s^-1
mean free path from dipole disorder alone: 69.2 nm
patch-limited mobility: 9305 cm2/Vs
same without channel screening: 888 cm2/Vs
same from momentum-grid sum: 9306 cm2/Vs
assumed other mobility 250; combined 243.5 cm2/Vs
patch length 0.5 nm: mobility 1.149e+05 cm2/Vs
patch length 1.0 nm: mobility 3.276e+04 cm2/Vs
patch length 2.0 nm: mobility 1.262e+04 cm2/Vs
patch length 4.0 nm: mobility 8.482e+03 cm2/Vs
patch length 8.0 nm: mobility 9.482e+03 cm2/Vs
SiO2 thickness 0.5 nm: mobility 5.588e+03 cm2/Vs
SiO2 thickness 1.5 nm: mobility 2.429e+04 cm2/Vs
SiO2 thickness 3.0 nm: mobility 1.128e+05 cm2/Vs
random sites 1.0e+14 cm^-2: mobility 3.830e+04 cm2/Vs
ordered-site spacing 1.00 nm; G 6.283 nm^-1
2k at ten thermal energies: 2.271 nm^-1
mobility with finite-q screening: 7802 cm2/Vs
mobility with smooth channel profile: 4801 cm2/Vs
lowest-subband fraction: 0.739
triangular-well mean depth: 1.415 nm
rms screened channel energy: 0.0118 eV
disorder strength m U Lambda^2/hbar^2: 0.265
H^2 ratio, 0.3 nm/thin dipole at 0.5 nm^-1: 1.030
SiO2 field: 2.83 MV/cm
rough barriers SiO2, HfO2: 3.1, 1.5 eV
rough tunnelling masses SiO2, HfO2: 0.5, 0.2 m_e
estimated gate tunnelling rate: 9.1e+04 s^-1
```
